# The Bardeen-Pines interaction between electrons in jellium, part 2

The problem is the interaction $V=v/\epsilon$ between two electrons in jellium that exchange momentum $q$ and energy $\omega$, with $v=4\pi/q^2$. Hartree atomic units are used, so $v_F=k_F$; the normalization volume is one and $V$ is in Ha bohr$^3$. Electrons have charge $-1$ and density $n=k_F^3/3\pi^2$; ions have mass $M$, charge $+Z$, density $n_i=n/Z$ and displacement $\boldsymbol\xi$. Perturbations vary as $e^{i\mathbf q\cdot\mathbf r-izt}$; a real frequency means $z=\omega+i0$.

The model assumes (a) mean-field response (RPA) of each species to the total potential $\phi$; (b) a cold ion fluid driven only by the mean electric field; (c) electrons that follow instantaneously, $\omega\ll qv_F$. The ion density changes by $\delta n_i$:
$$vZ\,\delta n_i=\frac{\Omega^2}{z^2}\,\phi,\qquad \Omega^2=\frac{4\pi n_iZ^2}{M}=\frac{4\pi nZ}{M}.\tag{3}$$
A potential energy $U$ induces the electron density $\chi_0U$. With $f_k=\theta(k_F-k)$ and $\Delta=\mathbf k\cdot\mathbf q+q^2/2$,
$$\chi_0=2\!\int\!\frac{d^3k}{(2\pi)^3}\,\frac{(f_{\mathbf k}-f_{\mathbf k+\mathbf q})\,\Delta}{z^2-\Delta^2}.\tag{5}$$
With $x=q/2k_F$, $u=z/qk_F$ and $h(a)=(1-a^2)\,[\ln(a+1)-\ln(a-1)]$,
$$\chi_0(q,z)=-\frac{k_F}{\pi^2}\left[\frac12+\frac{h(x-u)+h(x+u)}{8x}\right].\tag{7}$$
$$\epsilon_{\rm el}(q)=1-v\chi_0(q,0)=1+\frac{\kappa^2}{q^2}F(x),\qquad\kappa^2=\frac{4k_F}{\pi},\tag{8}$$
where $F$ is the bracket of (7) at $z\to i0$; the Thomas-Fermi form sets $F=1$. Also $dn/dE_F=k_F/\pi^2$.

Under (c), with $W=v/\epsilon_{\rm el}$,
$$\epsilon(q,\omega)=\epsilon_{\rm el}(q)-\frac{\Omega^2}{\omega^2}.\tag{9}$$
$$\omega_q^2=\frac{\Omega^2}{\epsilon_{\rm el}(q)}.\tag{10}$$
$$V(q,\omega)=W\,\frac{\omega^2}{\omega^2-\omega_q^2}=W\left[1+\frac{\omega_q^2}{\omega^2-\omega_q^2}\right].\tag{12}$$
This is attractive for $0<\omega<\omega_q$, repulsive above $\omega_q$, and zero in the static limit. For $r=\omega/\omega_q\ll1$,
$$V\simeq-\frac{4\pi\,\omega^2}{q^2\Omega^2},\tag{15}$$
For $q\ll\kappa$, $\omega_q=cq$ with $c/v_F=\sqrt{Z/3M}$.

The faulty sum of the opening paragraph adds to $W$ the exchange of an ion vibration with bare coupling and bare frequency. A program tests the formulas; it obtains mode frequencies by diagonalizing coupled ion-fluid and electron-fluid equations. The example of section 10 has $r_s=3$ bohr, $Z=2$, $M=5\times10^4$.

## 6. The same result as phonon exchange

The bracket in (12) has the form of a screened repulsion plus a phonon propagator, and the identification fixes the coupling constant. For longitudinal displacements $\xi_q$, the ion fluid alone has kinetic energy $\tfrac12Mn_i\sum_q|\dot\xi_q|^2$ and Coulomb energy $\tfrac12\sum_qvZ^2|\delta n_{i,q}|^2$ with $|\delta n_{i,q}|=n_iq|\xi_q|$. Since $vZ^2n_i^2q^2=4\pi Z^2n_i^2=Mn_i\Omega^2$, every mode is an oscillator of mass $Mn_i$ and frequency $\Omega$, with zero-point length $(2Mn_i\Omega)^{-1/2}$. With $A_q=b_q+b^\dagger_{-q}$ and a choice of phase, $\delta n_{i,q}=-n_iq\,(2Mn_i\Omega)^{-1/2}A_q$. The electron-ion energy $-\sum_qvZ\,\delta n_{i,q}n_{-q}$ becomes
$$H'=\sum_qg_0A_q\,n_{-q},\qquad g_0=\frac{vZn_iq}{\sqrt{2Mn_i\Omega}},\qquad g_0^2=v\,\frac{4\pi n_iZ^2}{2M\Omega}=\frac{v\,\Omega}{2},\tag{16}$$
where one factor $vq^2=4\pi$ was used.

Let an electron density $n_q\propto e^{-i\omega t}$ drive the mode. In $H'$, both $b_q^\dagger$ and $b_{-q}$ multiply $n_q$, so the Heisenberg equations are $i\dot b_q=\Omega b_q+g_0n_q$ and $i\dot b^\dagger_{-q}=-\Omega b^\dagger_{-q}-g_0n_q$. The driven solutions are $g_0n_q/(\omega-\Omega)$ and $-g_0n_q/(\omega+\Omega)$, and their sum is $\langle A_q\rangle=D_0\,g_0n_q$ with $D_0=2\Omega/(\omega^2-\Omega^2)$. A second electron feels $g_0\langle A_q\rangle$ in addition to the direct Coulomb term. The unscreened interaction is
$$U_0=v+g_0^2D_0=v+\frac{v\,\Omega^2}{\omega^2-\Omega^2}=\frac{v\,\omega^2}{\omega^2-\Omega^2}.$$
The electron gas responds to the total potential energy $V$ with a density $\chi_0V$, and this density acts through the whole of $U_0$, directly and through the ions: $V=U_0+U_0\chi_0V$. Dividing by $U_0V$,
$$\frac1V=\frac1{U_0}-\chi_0=\frac{1-\Omega^2/\omega^2-v\chi_0}{v}=\frac{\epsilon}{v},$$
which reproduces (9). Comparing (12) with $V=W+g^2D$ and $D=2\omega_q/(\omega^2-\omega_q^2)$ gives $g^2=W\omega_q/2$. The same value follows from (16) when the potential is screened, $v\to W$, and the zero-point length is taken at the screened frequency:
$$g^2=\frac{(WZn_iq)^2}{2Mn_i\omega_q}=\frac{W}{\epsilon_{\rm el}}\,\frac{\Omega^2}{2\omega_q}=\frac{W\omega_q}{2}.\tag{17}$$
The Coulomb term, the vertex and the frequency are thus screened together. The faulty sum of the opening paragraph is $W+g_0^2D_0$, whose static value is $W-v$. For a normalization volume $\mathcal V$, $g^2$ and $V$ are divided by $\mathcal V$. The program tests both identities of this section symbolically.

## 7. Dynamic electrons

Keeping the frequency in (7) gives the full RPA function $\epsilon=1-v\chi_0(q,\omega)-\Omega^2/\omega^2=\epsilon'+i\epsilon''$. Since $\operatorname{Re}V=v\epsilon'/|\epsilon|^2$, the sign of $\operatorname{Re}V$ is the sign of $\epsilon'$. The electronic part stays finite as $\omega\to0$ while the ionic part diverges, so the static zero and the law (15) survive unchanged.

Take $q<2k_F$ and $0<u<1-x$, so that both $a=x\pm u$ lie in $(-1,1)$. Then $a+1>0$ and $a-1<0$. For $a=x-u-i0$, $\ln(a-1)$ has imaginary part $-\pi$; for $a=x+u+i0$ it has $+\pi$. The imaginary part of the bracket in (7) is
$$\frac{\pi}{8x}\left\{[1-(x-u)^2]-[1-(x+u)^2]\right\}=\frac{\pi}{8x}\,4xu=\frac{\pi u}{2},$$
and therefore
$$\operatorname{Im}\chi_0=-\frac{\omega}{2\pi q},\qquad\epsilon''=\frac{2\omega}{q^3}\qquad(0<\omega<qk_F-q^2/2).\tag{18}$$

The real part of $h$ is $h_r(a)=(1-a^2)L(a)$ with $L=\ln|(1+a)/(1-a)|$, $L'=2/(1-a^2)$ and $L''=4a/(1-a^2)^2$. The product rule gives $h_r''=-2L-4aL'+(1-a^2)L''=-2L-4a/(1-a^2)$. In $h_r(x-u)+h_r(x+u)$ the terms linear in $u$ cancel, leaving $2h_r(x)+u^2h_r''(x)$. The electronic part of $\epsilon'$ changes by $\delta=(\kappa^2/q^2)\,u^2h_r''(x)/8x<0$. At $\omega=\omega_q(1+\sigma)$ the ionic term is $\epsilon_{\rm el}(1-2\sigma)$ to first order, and $\epsilon'=0$ gives
$$\sigma=-\frac{\delta}{2\epsilon_{\rm el}}=\frac{\kappa^2}{q^2}\,\frac{u^2\,|h_r''(x)|}{16\,x\,\epsilon_{\rm el}},\qquad u=\frac{\omega_q}{qk_F}.\tag{19}$$
For $q\to0$, $h_r''\to-8x$, $\epsilon_{\rm el}\to\kappa^2/q^2$ and $u\to c/v_F$, so $\sigma\to Z/6M$. The expansion in $u$ fails when $1-x$ is comparable with $u$, in a narrow window at $2k_F$ where $h_r''$ diverges.

Near the root, $\epsilon\simeq2\epsilon_{\rm el}(\omega-\omega_q)/\omega_q+i\epsilon''$, so that
$$\frac1\epsilon\simeq\frac{\omega_q}{2\epsilon_{\rm el}}\,\frac{1}{\omega-\omega_q+i\gamma},\qquad\frac{\gamma}{\omega_q}=\frac{\epsilon''(\omega_q)}{2\epsilon_{\rm el}}=\frac{\omega_q}{q^3\epsilon_{\rm el}}.\tag{20}$$
The phonon decays into electron-hole pairs with half-width $\gamma$; for $q\to0$, $\gamma/\omega_q\to c/\kappa^2=(\pi/4)\,c/v_F$. The pole of (12) is rounded: $\operatorname{Re}V$ passes through zero at the root, with extrema $\pm W\omega_q/4\gamma$ at $\omega-\omega_q=\pm\gamma$. Away from the pole, the leading change of $V$ relative to (12) is $-i\epsilon''/\epsilon$, first order in $\omega/qv_F$ and imaginary.

At small $q$, the statement "repulsive above $\omega_q$" ends at electronic frequencies. For $x\to0$, the oddness of $h_r$ turns the sum in (7) into the difference $h_r(u+x)-h_r(u-x)\to2xh_r'(u)$, with $h_r'=2-2uL$, and the real part of the bracket becomes $1-\tfrac12uL(u)$. This is negative as $u\to1$, and multiplied by the large factor $\kappa^2/q^2$ it makes $\epsilon'$ negative again, from $\omega\sim qv_F$ up to the plasmon frequency at small $q$. That region is electronic and unrelated to phonons. It needs a large $\kappa^2/q^2$: for the parameters of section 10 it is present at $q=0.8k_F$ and absent at $q=k_F$.

For twenty wavevectors from $0.05k_F$ to $1.9k_F$, the program asserts $\operatorname{Re}(1/\epsilon)<0$ on a grid from $10^{-3}\omega_q$ to $0.999\,\omega_q$, $\operatorname{Re}(1/\epsilon)>0$ from $1.001\,\omega_q$ to $20\,\omega_q$, a relative shift of the root below $Z/M$, agreement with (12) within 2% of (12) at $r=0.5$ and $r=2$, and the law (15). It tests (18) at one point and the width (20) against the numerical line shape at $q=k_F$.

## 8. Imaginary frequencies and pairing

By (5) and (3), the full RPA function has the form $\epsilon(z)=1-\sum_ja_j/(z^2-\Delta_j^2)$ with all $a_j\ge0$; the ions supply the term $a=\Omega^2$, $\Delta=0$, and the sum stands for the integral over $\mathbf k$. Its imaginary part is $\operatorname{Im}(z^2)\sum_ja_j/|z^2-\Delta_j^2|^2$, which vanishes in the upper half-plane only on the imaginary axis. There
$$\epsilon(i\nu)=1+\sum_j\frac{a_j}{\nu^2+\Delta_j^2}>1 .$$
Two facts follow. First, $0<V(q,i\nu)<v$ for every $\nu\ne0$, with dynamic electrons and without (c). With static electrons, $\omega^2\to-\nu^2$ in (12) gives
$$V(q,i\nu)=W\,\frac{\nu^2}{\nu^2+\omega_q^2}=W-\frac{W\omega_q^2}{\nu^2+\omega_q^2}.\tag{21}$$
On the Matsubara axis the phonon lowers the repulsion for $|\nu|\lesssim\omega_q$, down to zero at $\nu=0$, and never reverses it.

Second, $\epsilon$ has no zero in the upper half-plane, so $p(z)=1/\epsilon(z)-1$ is analytic there, and it falls as $1/z^2$. Closing the contour above gives $p(i\nu)=(2\pi i)^{-1}\int d\omega\,p(\omega)/(\omega-i\nu)$ and $0=(2\pi i)^{-1}\int d\omega\,p(\omega)/(\omega+i\nu)$. Their sum has the weight $2\omega/(\omega^2+\nu^2)$, odd in $\omega$. The form of $\epsilon(z)$ gives $p(-\omega)=p(\omega)^*$ on the real axis, so $\operatorname{Re}p$ is even and drops out, while $\operatorname{Im}p$ is odd and contributes twice its integral over positive frequencies:
$$\frac{1}{\epsilon(q,i\nu)}=1-\frac2\pi\int_0^\infty\!d\omega\,\frac{\omega\,[-\operatorname{Im}\epsilon^{-1}(q,\omega)]}{\omega^2+\nu^2}.\tag{22}$$
An undamped mode enters as a delta function. This applies to the plasmon where it lies outside the electron-hole continuum, and to the phonon for $q>2k_F$, where the continuum starts at $q^2/2-qk_F$, above $\omega_q$ except in a narrow window at $2k_F$. At $\nu\to0$ the left side vanishes, so the static zero is the sum rule $(2/\pi)\int d\omega\,[-\operatorname{Im}\epsilon^{-1}]/\omega=1$. The Lorentzian (20) has $-\operatorname{Im}\epsilon^{-1}$ of area $\pi\omega_q/2\epsilon_{\rm el}$ and contributes $1/\epsilon_{\rm el}$. Equation (22) applied to the electrons alone gives them the weight $1-1/\epsilon_{\rm el}$. To leading order in $c/v_F$ the phonon supplies exactly the weight that the electrons leave.

The dimensionless couplings are averages over the Fermi sphere. The density of states per spin is $N=k_F/2\pi^2$, half of $dn/dE_F$. Two points on the sphere at angle $\theta$ have $q=2k_F\sin(\theta/2)$, so $q^2=2k_F^2(1-\cos\theta)$, $q\,dq=k_F^2\sin\theta\,d\theta$, and the angular average is $\langle\cdot\rangle=\int_0^{2k_F}(q\,dq/2k_F^2)(\cdot)$. Define $\mu=N\langle W\rangle$ and $\lambda=-N\langle g^2D(0)\rangle=N\langle2g^2/\omega_q\rangle$. By (17), $2g^2/\omega_q=W$ at each $q$, hence $\lambda=\mu$ in this model. In Thomas-Fermi form, $\int_0^{2k_F}q\,dq/(q^2+\kappa^2)=\tfrac12\ln(1+4k_F^2/\kappa^2)$, and
$$\lambda=\mu=\frac{k_F}{2\pi^2}\,\frac{4\pi}{2k_F^2}\,\frac12\ln\Big(1+\frac{4k_F^2}{\kappa^2}\Big)=\frac{1}{2\pi k_F}\ln\Big(1+\frac{4k_F^2}{\kappa^2}\Big).\tag{23}$$
The program evaluates $\lambda$ by quadrature from the displacement form of $g^2$ in (17) with diagonalized mode frequencies, and tests it against (23).

The consequence for pairing is a restriction on the sign of the gap. In the ladder approximation, repeated scattering of a pair $(\mathbf k,i\omega_n;-\mathbf k,-i\omega_n)$ gives $\Gamma=V-VP\,\Gamma$, with the weight $P=T\,G(\mathbf k',i\omega_m)G(-\mathbf k',-i\omega_m)$ summed over $\mathbf k'$ and $m$. For free electrons of energy $\zeta$ above the Fermi level, $P=T/(\omega_m^2+\zeta^2)$; the minus sign in front of it is that of second-order perturbation theory, where an intermediate pair state at higher energy contributes $-V^2$ over a positive denominator. In an isotropic system $G(-\mathbf k,-i\omega)=G(\mathbf k,i\omega)^*$, so $P=T|G|^2>0$ for dressed electrons as well. The ladder diverges when the homogeneous equation
$$\Phi(\mathbf k,n)=-\sum_{\mathbf k',m}V(\mathbf k-\mathbf k',i\omega_n-i\omega_m)\,P(\mathbf k',m)\,\Phi(\mathbf k',m)\tag{24}$$
has a solution. The kernel is real, so $\Phi$ may be taken real. If $\Phi\ge0$ everywhere, then $V\ge0$ and $P>0$ make the right side $\le0$, which forces $\Phi=0$; the case $\Phi\le0$ is the same after an overall sign change. A solution must change sign as a function of frequency or momentum. The structure of (21) permits this: a $\Phi$ that is positive at low frequency and negative at high frequency feels a reduced repulsion within the low-frequency region and is fed with the right sign by the full repulsion that links the two regions. Whether and at what temperature (24) has a solution is not computed here. The negative values of (12) at real frequency therefore do not justify a frequency-independent negative kernel in a gap equation for this model.

The interaction has been recovered as phonon exchange with consistent screening, its static zero survives dynamic electrons, and it is never negative on the Matsubara axis, so any solution of (24) must change sign. What remains is to show how a further restoring force on the ions removes the static zero, and to give the worked example and the notes for implementation.
